# Anisotropic thermal expansion from the Grüneisen tensor

## Premises and notation

I want the expansion coefficients of a free crystal from the way its phonon frequencies respond to strain. I take a piece of crystal that is free of stress at temperature $T_0$ and has volume $V$ there. This state is my reference. Strains $\eta_1,\dots,\eta_6$ are Lagrangian, in Voigt notation, and measured from it; an extension is positive. I assume the following.

1. The Helmholtz free energy $F(\eta,T)$ is twice continuously differentiable, and the isothermal stiffness matrix
$$C_{ij}=\frac1V\left.\frac{\partial^2F}{\partial\eta_i\,\partial\eta_j}\right|_{T}$$
is positive definite at the reference state. Its inverse is the compliance matrix $S_{ij}$.
2. The crystal is quasi-harmonic: $F$ is a static energy $\Phi(\eta)$ plus the free energy of independent oscillators, whose frequencies $\omega_\lambda(\eta)>0$ depend on strain but not explicitly on temperature. Uniform translations are left out of the sum.
3. The dynamical matrix is analytic in each strain. Where modes are degenerate, I follow the branches that are differentiable in the one strain being varied; Rellich's theorem provides them.
4. The crystal stays free of stress while $T$ changes.

I write $\mathcal S$ for the entropy, to keep it apart from the compliances, and $C_\eta=T(\partial\mathcal S/\partial T)_\eta$ for the heat capacity of the piece at constant strain. The expansion coefficients are $\alpha_i=d\eta_i/dT$ at $T_0$, along the stress-free path.

## Step 1: thermodynamics

The thermodynamic tension is $t_i=(1/V)(\partial F/\partial\eta_i)_T$. It vanishes along the whole stress-free path $\eta(T)$, so its total temperature derivative vanishes too:
$$0=\frac{dt_i}{dT}=\sum_jC_{ij}\alpha_j+\frac1V\frac{\partial^2F}{\partial T\,\partial\eta_i}.$$

Since $\mathcal S=-(\partial F/\partial T)_\eta$ and the mixed derivatives commute, the last term is $-(1/V)(\partial\mathcal S/\partial\eta_i)_T$. I define
$$\gamma_j=\frac1{C_\eta}\left.\frac{\partial\mathcal S}{\partial\eta_j}\right|_{T},$$
with the other strains held fixed. Then $\sum_jC_{ij}\alpha_j=(C_\eta/V)\gamma_i$, and multiplying by the inverse matrix gives
$$\boxed{\alpha_i=\frac{C_\eta}{V}\sum_jS_{ij}\gamma_j}$$

So $C_\eta\gamma_j/V$ acts as a thermal stress per kelvin, and the compliances turn it into strain.

## Step 2: what the phonons put into $\gamma_j$

For one oscillator I set $x=\hbar\omega/k_BT$. Its free energy is $\hbar\omega/2+k_BT\ln(1-e^{-x})$, so its entropy is
$$s(x)=k_B\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].$$

Differentiating, the two terms $\pm1/(e^x-1)$ cancel and leave
$$\frac{ds}{dx}=-k_B\frac{x\,e^x}{(e^x-1)^2}.$$

At fixed frequency $T\,\partial x/\partial T=-x$, so the mode's heat capacity is
$$C_\lambda=-x\frac{ds}{dx}=k_B\frac{x^2e^x}{(e^x-1)^2}.$$

At fixed temperature $\partial x/\partial\eta_j=x\,\partial\ln\omega_\lambda/\partial\eta_j$. Hence
$$\frac{\partial s_\lambda}{\partial\eta_j}=x\frac{ds}{dx}\frac{\partial\ln\omega_\lambda}{\partial\eta_j}=C_\lambda\gamma_{\lambda j},\qquad
\gamma_{\lambda j}=-\frac{\partial\ln\omega_\lambda}{\partial\eta_j}.$$

The static energy carries no entropy. Summing over modes, with $C_\eta=\sum_\lambda C_\lambda$, I get
$$\gamma_j=\frac{\sum_\lambda C_\lambda\gamma_{\lambda j}}{\sum_\lambda C_\lambda}.$$

The Grüneisen component is thus the average of the mode values, weighted by heat capacity. Modes that soften under an extension contribute positively.

## Step 3: axial symmetry

Now let the crystal have a three-, four- or sixfold rotation axis along $z$, the $c$ axis. A symmetry rotation $R$ leaves $\mathcal S$ and $F$ unchanged when the strain tensor is replaced by $R\eta R^{T}$. The strain gradient of the entropy is therefore a symmetric tensor $G$ with $G=RGR^{T}$.

Under a rotation by $\theta$, the combinations $G_{xx}-G_{yy}\pm2iG_{xy}$ acquire factors $e^{\pm2i\theta}$, and $G_{xz}\pm iG_{yz}$ acquire $e^{\pm i\theta}$. For $\theta=2\pi/n$ with $n=3,4,6$ none of these factors is 1, so all these combinations vanish. What remains is
$$\gamma_1=\gamma_2\equiv\gamma_a,\qquad\gamma_3\equiv\gamma_c,\qquad\gamma_4=\gamma_5=\gamma_6=0.$$

Here $\gamma_a$ belongs to one basal strain. Stretching both basal directions together gives $\partial\mathcal S/\partial\ln a=2C_\eta\gamma_a$ at fixed $c$ and $T$, so the factor 2 must be divided out if $\gamma_a$ is obtained by varying the lattice constant $a$.

By the same invariance, the stiffness matrix maps a strain $(e,e,f,0,0,0)$ to a stress of the same form. Its inverse does so as well. The general result therefore reduces to
$$\alpha_a=\frac{C_\eta}{V}\left[(S_{11}+S_{12})\gamma_a+S_{13}\gamma_c\right],\qquad
\alpha_c=\frac{C_\eta}{V}\left[2S_{13}\gamma_a+S_{33}\gamma_c\right].$$

## Step 4: the sign of each expansion

To read off signs I go back to stiffnesses. With $K=C_{11}+C_{12}$, the equations from Step 1 are
$$K\alpha_a+C_{13}\alpha_c=\frac{C_\eta}{V}\gamma_a,\qquad
2C_{13}\alpha_a+C_{33}\alpha_c=\frac{C_\eta}{V}\gamma_c.$$

Their determinant is $D=KC_{33}-2C_{13}^2$, and their solution is
$$\alpha_a=\frac{C_\eta}{V}\,\frac{C_{33}\gamma_a-C_{13}\gamma_c}{D},\qquad
\alpha_c=\frac{C_\eta}{V}\,\frac{K\gamma_c-2C_{13}\gamma_a}{D}.$$

The elastic energy density of the strain $(e,e,f)$ is $Ke^2+2C_{13}ef+\tfrac12C_{33}f^2$. Positive definiteness makes $K$, $C_{33}$ and $D$ positive. For positive $\gamma_a$ and $\gamma_c$ it follows that
$$\alpha_a<0\iff C_{13}\gamma_c>C_{33}\gamma_a,\qquad
\alpha_c<0\iff 2C_{13}\gamma_a>K\gamma_c.$$

An axis can therefore contract although both Grüneisen components are positive: the thermal stress along the other axis pulls it in through $C_{13}$. Both axes cannot contract together in that case, because
$$2\gamma_a\alpha_a+\gamma_c\alpha_c=\frac{C_\eta}{V}\sum_{ij}\gamma_iS_{ij}\gamma_j>0.$$

If $C_{13}=0$, the coupling is absent and $\alpha_a$ has the sign of $\gamma_a$.

## Numerical illustration: graphite

I use these compiled values for graphite:

- $a$ = 2.461 Å (Wikipedia) and $c$ = 6.7076 Å (Lebedeva 2016)
- $C_{11}$ = 1109 GPa, $C_{12}$ = 139 GPa and $C_{13}$ = 0 GPa (Savini 2010)
- bulk modulus $B$ = 33.8 GPa (Ouyang 2019)

I treat them as isothermal values of one reference state. I still need $C_{33}$. Under hydrostatic pressure the axial equations give
$$\frac1B=\frac{K+2C_{33}-4C_{13}}{D}.$$
For $C_{13}=0$ this becomes $1/B=2/K+1/C_{33}$, so
$$C_{33}=\left(\frac1B-\frac2K\right)^{-1},$$
which is 35.7 GPa.

The AB cell holds two layers of two atoms each, so four atoms share the volume $\tfrac{\sqrt3}{2}a^2c$ = 35.2 Å³. I assume a heat capacity of 1 $k_B$ per atom. Then $C_\eta/V$ = 1.57 × 10⁶ J/(m³ K).

The Grüneisen components are assumed too. Case A keeps the compiled $C_{13}$. Case B is a model layered crystal with an assumed nonzero $C_{13}$ and a positive $\gamma_a$; its other inputs, including $C_{33}$, are those of case A.

| | Case A | Case B |
|---|---|---|
| $C_{13}$ (GPa) | 0 | 15 |
| $\gamma_a$ (assumed) | −0.9 | 0.1 |
| $\gamma_c$ (assumed) | 0.6 | 0.6 |
| $\alpha_a$ (1/K) | −1.13 × 10⁻⁶ | −1.93 × 10⁻⁷ |
| $\alpha_c$ (1/K) | 2.64 × 10⁻⁵ | 2.65 × 10⁻⁵ |

The basal plane contracts in both cases, for different reasons. In case A the coupling is zero, and the contraction comes from the negative $\gamma_a$. In case B both components are positive, but $C_{13}\gamma_c$ = 9.00 GPa exceeds $C_{33}\gamma_a$ = 3.57 GPa. With the Grüneisen components and $C_{33}$ of case B held fixed, the contraction sets in once $C_{13}$ exceeds 5.96 GPa. These expansion coefficients belong to the model with its assumed heat capacity and Grüneisen components.